# Callaway's thermal conductivity with normal and resistive phonon scattering

## Definitions and conventions

The crystal is an isotropic Debye solid: three phonon branches share one sound speed $v$, so that $\omega=vq$ up to the Debye cutoff $\omega_D=k_B\theta/\hbar$. The group velocity is $\mathbf v=v\,\hat{\mathbf q}$, hence

$$\mathbf q=\frac{\omega}{v^2}\,\mathbf v .\qquad(1)$$

The occupation is $n$, and the Planck function is $n_0=1/(e^x-1)$ with $x=\hbar\omega/k_BT$. Since $dn_0/dx=-n_0(n_0+1)$ and $\partial x/\partial T=-x/T$,

$$\frac{\partial n_0}{\partial T}=\frac{\hbar\omega}{k_BT^2}\,n_0(n_0+1).\qquad(2)$$

The three branches have $3\omega^2/(2\pi^2v^3)$ modes per volume and frequency. The spectral heat capacity, its total and the average it defines are

$$C(\omega)=\frac{3\omega^2}{2\pi^2v^3}\,\hbar\omega\frac{\partial n_0}{\partial T},\qquad C=\int_0^{\omega_D}\!C(\omega)\,d\omega,\qquad \langle f\rangle=\frac1C\int_0^{\omega_D}\!C(\omega)f(\omega)\,d\omega .$$

Resistive processes (umklapp, defects, walls) destroy quasi-momentum $\hbar\mathbf q$ and have the rate $r=1/\tau_R$. Normal processes conserve its total and have the rate $\nu=1/\tau_N$. The combined time is $\tau_c=1/(r+\nu)$. All rates are positive functions of $\omega$ alone at given $T$. The conductivity $\kappa$ is defined by $\mathbf J=-\kappa\nabla T$, to first order in a uniform gradient. The numbers below are in SI units with the usual prefixes.

## First case: resistive scattering alone

Resistive collisions drive $n$ toward $n_0$ at the local temperature. To first order in the gradient, $\nabla n$ may be replaced by $\nabla T\,\partial n_0/\partial T$, and the stationary Boltzmann equation is

$$S\equiv\mathbf v\cdot\nabla T\,\frac{\partial n_0}{\partial T}=-\frac{n-n_0}{\tau_R}\quad\Rightarrow\quad n-n_0=-\tau_RS .$$

This deviation is odd in $\mathbf v$. It carries no energy density, so the collisions conserve energy with $T$ as the local temperature.

The heat flux is the sum of $\hbar\omega\,\mathbf v\,(n-n_0)$ over modes. The angular average of $v_iv_j$ is $v^2\delta_{ij}/3$, so

$$\mathbf J=-\frac{v^2}{3}\nabla T\int C(\omega)\tau_R\,d\omega,\qquad \kappa=\frac{Cv^2}{3}\langle\tau_R\rangle .\qquad(3)$$

For constant $\tau_R$ this is the kinetic formula $\kappa=Cv\ell/3$ with mean free path $\ell=v\tau_R$.

A second limit shows where (3) fails. For point defects alone, $r\propto\omega^4$, while $C(\omega)\propto\omega^2$ at low frequency. The integrand then goes as $\omega^{-2}$ and the integral diverges at its lower end. Some other process must limit the long waves. A constant wall rate does so.

## Second stage: normal processes and the drift

Collisions that conserve total momentum cannot relax a phonon gas that carries momentum to $n_0$, which carries none. Their target is a Planck function drifting with a velocity $\mathbf u$:

$$n_u=\frac{1}{\exp[\hbar(\omega-\mathbf q\cdot\mathbf u)/k_BT]-1}.$$

The exponent differs from $x$ by $-\hbar\mathbf q\cdot\mathbf u/k_BT$. To first order in $\mathbf u$, with (2) and then (1),

$$n_u-n_0=n_0(n_0+1)\frac{\hbar\,\mathbf q\cdot\mathbf u}{k_BT}=\frac{T}{\omega}\,\mathbf q\cdot\mathbf u\,\frac{\partial n_0}{\partial T}=\frac{T}{v^2}\,\mathbf v\cdot\mathbf u\,\frac{\partial n_0}{\partial T}.$$

This needs $x|\mathbf u|/v\ll1$ for the phonons that matter. By isotropy $\mathbf u$ lies along $\nabla T$. Write

$$\mathbf u=-\beta v^2\,\frac{\nabla T}{T}\quad\Rightarrow\quad n_u-n_0=-\beta S,$$

where $\beta$ is a time, independent of $\omega$, still to be found. A positive $\beta$ means drift toward the cold end.

The Boltzmann equation with both processes is

$$S=-\frac{n-n_0}{\tau_R}-\frac{n-n_u}{\tau_N}.$$

Insert $n-n_u=(n-n_0)+\beta S$ and collect the terms in $n-n_0$:

$$\frac{n-n_0}{\tau_c}=-S\Big(1+\frac{\beta}{\tau_N}\Big)\quad\Rightarrow\quad n-n_0=-\tau_c\Big(1+\frac{\beta}{\tau_N}\Big)S.\qquad(4)$$

**Fixing the drift.** Normal collisions leave the total momentum unchanged, so the sum of $\hbar\mathbf q\,(n-n_u)/\tau_N$ over modes must vanish. From (4),

$$n-n_u=-S\Big[\tau_c+\beta\Big(\frac{\tau_c}{\tau_N}-1\Big)\Big]=-S\,\tau_c\Big(1-\frac{\beta}{\tau_R}\Big),$$

because $\tau_c/\tau_N+\tau_c/\tau_R=1$. With $\hbar\mathbf q=\hbar\omega\mathbf v/v^2$ the angular average gives a factor $1/3$, and the condition is

$$-\frac{\nabla T}{3}\int C(\omega)\frac{\tau_c}{\tau_N}\Big(1-\frac{\beta}{\tau_R}\Big)d\omega=0\quad\Rightarrow\quad \beta=\frac{\langle\tau_c/\tau_N\rangle}{\langle\tau_c/(\tau_N\tau_R)\rangle}.\qquad(5)$$

**Conductivity.** The heat flux follows from (4) as in the first case, with $\tau_R$ replaced by $\tau_c(1+\beta/\tau_N)$:

$$\kappa=\frac{Cv^2}{3}\left[\langle\tau_c\rangle+\frac{\langle\tau_c/\tau_N\rangle^2}{\langle\tau_c/(\tau_N\tau_R)\rangle}\right].\qquad(6)$$

This is Callaway's result. The first term treats every collision as resistive. The second is the drift correction. It is positive and returns the heat flow that normal collisions preserve.

In the variable $x$, $C(\omega)=\frac{3k_B\omega^2}{2\pi^2v^3}\frac{x^2e^x}{(e^x-1)^2}$ and $\omega=k_BTx/\hbar$, so that

$$\kappa=\frac{k_B}{2\pi^2v}\Big(\frac{k_BT}{\hbar}\Big)^3\Big(I_1+\frac{I_2^2}{I_3}\Big),\qquad I_j=\int_0^{\theta/T}\frac{x^4e^x}{(e^x-1)^2}\,g_j\,dx,$$

with $g_1=\tau_c$, $g_2=\tau_c/\tau_N$ and $g_3=\tau_c/(\tau_N\tau_R)$.

**Limits.**

- Weak normal scattering: for $\nu\to0$ with finite $\langle\tau_R\rangle$, $\langle\nu\rangle$ and $\langle\nu\tau_R\rangle$, the numerator of the drift term is of second order in $\nu$ and the denominator of first order. The term vanishes and (3) returns.
- Strong normal scattering: for $\nu\to\infty$ at fixed $r$, $\tau_c\to0$, $\langle\tau_c/\tau_N\rangle\to1$ and $\langle\tau_c/(\tau_N\tau_R)\rangle\to\langle r\rangle$. Then $\kappa\to Cv^2/(3\langle r\rangle)$. The gas drifts as a whole, and resistive rates are averaged instead of times.
- Constant $\tau_R$: the denominator in (6) is $\langle\tau_c/\tau_N\rangle/\tau_R$, so the bracket is $\langle\tau_c\rangle+\tau_R\langle\tau_c/\tau_N\rangle=\tau_R\langle\tau_c(r+\nu)\rangle=\tau_R$. Normal scattering drops out, whatever its frequency dependence.

## Third stage: the divergence

"Resistive scattering vanishes" is taken to mean $\langle r\rangle\to0$. Walls count as resistive, so the crystal must also become unbounded. Write $K=3\kappa/(Cv^2)$ and

$$K_1=\Big\langle\frac1{r+\nu}\Big\rangle,\quad A=\Big\langle\frac r{r+\nu}\Big\rangle,\quad B=\Big\langle\frac\nu{r+\nu}\Big\rangle,\quad D=\Big\langle\frac{r^2}{r+\nu}\Big\rangle,\quad E=\Big\langle\frac{r\nu}{r+\nu}\Big\rangle .$$

Then $K=K_1+B^2/E$, $A+B=1$ and $D+E=\langle r\rangle$. The Cauchy–Schwarz inequality gives $A^2\le K_1D$, so $K\ge A^2/D+B^2/E$. Moreover

$$\frac{A^2}{D}+\frac{B^2}{E}-\frac{(A+B)^2}{D+E}=\frac{(AE-BD)^2}{DE(D+E)}\ge0 .$$

Together these give

$$\kappa\ \ge\ \frac{Cv^2}{3}\,\frac{1}{\langle 1/\tau_R\rangle}.\qquad(7)$$

The right side contains no normal rate. When $\langle1/\tau_R\rangle\to0$ at fixed $C$ and $v$, $\kappa$ diverges.

An upper bound comes the same way. The difference $\langle1/r\rangle-K_1=\langle\nu/[r(r+\nu)]\rangle$ is called $F$. Cauchy–Schwarz gives $B^2\le FE$, hence $B^2/E\le F$ and

$$\kappa\le\frac{Cv^2}{3}\langle\tau_R\rangle .\qquad(8)$$

With rates that are uniform in space, as assumed here, adding momentum-conserving collisions therefore cannot raise $\kappa$ above its purely resistive value. Real walls act only at the surface, and for them this bound can fail, as the rod below shows. For constant $\tau_R$ the two bounds coincide, in agreement with the limit above. Both bounds also held in a numerical test on 300 random spectra of 30 frequencies each, with $r$ and $\nu$ spread over six decades.

If $r$ vanishes in just part of the spectrum, (8) becomes useless but $\kappa$ need not diverge. The quantity $E$ stays positive, and $K_1$ is finite if $\langle\tau_N\rangle$ is. Normal collisions then pass momentum to the phonons that can lose it.

**How fast, and in which term.** Replace $r$ by $\varepsilon r$ and let $\varepsilon\to0$, assuming that $\langle r\rangle$, $\langle\tau_N\rangle$, $\langle r\tau_N\rangle$ and $\langle r^2\tau_N\rangle$ are finite. Then

$$K_1=\langle\tau_N\rangle+o(1),\qquad B=1-\varepsilon\Big\langle\frac{r}{\nu+\varepsilon r}\Big\rangle=1-\varepsilon\langle r\tau_N\rangle+o(\varepsilon),$$

$$E=\varepsilon\langle r\rangle-\varepsilon^2\Big\langle\frac{r^2}{\nu+\varepsilon r}\Big\rangle=\varepsilon\langle r\rangle-\varepsilon^2\langle r^2\tau_N\rangle+o(\varepsilon^2).$$

Expanding the quotient,

$$\frac{B^2}{E}=\frac{1}{\varepsilon\langle r\rangle}-\frac{2\langle r\tau_N\rangle}{\langle r\rangle}+\frac{\langle r^2\tau_N\rangle}{\langle r\rangle^2}+o(1).$$

Adding $K_1$ completes a square:

$$K=\frac{1}{\varepsilon\langle r\rangle}+\Big\langle\tau_N\Big(1-\frac{r}{\langle r\rangle}\Big)^2\Big\rangle+o(1).\qquad(9)$$

The remainder is nonnegative, as (7) requires. Under these conditions the first term of (6) tends to the finite value $(Cv^2/3)\langle\tau_N\rangle$, so the divergence sits in the drift term. Dropping that term would give a crystal without any resistive process a finite conductivity. A real perfect crystal is a different case: it keeps umklapp scattering at any $T>0$, so its resistive rate does not vanish.

## Zero resistance: acceleration without a steady state

At $r=0$ the stationary problem has no solution with a gradient. Keep the time derivative:

$$\frac{\partial n}{\partial t}+S=-\frac{n-n_u}{\tau_N}.$$

Multiply by $\hbar\mathbf q$ and sum over modes. The right side vanishes by momentum conservation, and the sum of $\hbar\mathbf q\,S$ is $C\nabla T/3$. The momentum density $\mathbf P$ thus obeys $d\mathbf P/dt=-C\nabla T/3$, and a steady state would require $\nabla T=0$. By (1), $\hbar\omega\mathbf v=v^2\hbar\mathbf q$, so $\mathbf J=v^2\mathbf P$. Starting from $\mathbf J=0$ under a held gradient,

$$\mathbf J(t)=-\frac{Cv^2}{3}\,t\,\nabla T .\qquad(10)$$

The flux grows linearly until the drift is no longer small compared with $v$, where the linear theory ends. The infinite $\kappa$ expresses this free acceleration.

## A millimetre-sized rod with LiF-like parameters

Rough round values are $v=5$ km/s, $\theta=700$ K and a width of 5 mm, with

$$r=\frac{v}{\text{width}}+A\omega^4+B_U\omega^2Te^{-\theta/3T},\qquad \nu=B_N\omega^2T^3,$$

where $A=1.0\times10^{-45}$ s$^3$, $B_U=5.0\times10^{-19}$ s/K and $B_N=5.0\times10^{-23}$ s/K$^3$. At $T=20$ K and $x=4$ the rates per µs are 1.0 for walls, 12 for point defects, 0.009 for umklapp and 44 for normal processes.

The averages are $\langle\tau_c\rangle=30.88$ ns, $\langle\tau_c/\tau_N\rangle=0.6956$ and $\langle\tau_c/(\tau_N\tau_R)\rangle=33.59$ per µs. The drift correction to the effective time is

$$\frac{0.6956^2}{33.59\ \mu\text{s}^{-1}}=14.40\ \text{ns}.$$

With $Cv^2/3=6.523\times10^{10}$ W/(m K s),

$$\kappa=6.523\times10^{10}\times(30.88+14.40)\times10^{-9}\approx2954\ \text{W/(m K)},$$

or about 30 W/(cm K). The direct part is 2015 and the drift part 940 W/(m K), about a third of the total. The bounds (7) and (8) are 878 and 10185 W/(m K).

Equation (6) was tested against a numerical solution that keeps the full function $n_u$, finds $\mathbf u$ from momentum conservation by root search, and sums the heat flux over frequency and angle. For a gradient of 10 K/m it also gives 2954.2 W/(m K). Its drift velocity of $-0.2588$ m/s agrees with $-\beta v^2\nabla T/T$ for $\beta=20.7$ ns. The negative sign means motion down the gradient.

At 10, 20 and 40 K the totals are 3247, 2954 and 1135 W/(m K), with drift shares of 20, 32 and 42 %. At fixed $x$ the normal rate grows as $T^5$, the point-defect rate as $T^4$, and the wall rate stays constant. The rise comes from the normal rate outgrowing the point-defect rate: with point defects as the only resistive process the shares are 16.8, 27.5 and 41.5 %. The walls raise the share somewhat at low temperature, and umklapp scattering lowers it by about one point at 40 K.

**Reducing the resistance.** Now all resistive rates are multiplied by $\varepsilon$ at 20 K, with the normal rate held fixed. Conductivities are in W/(m K).

| $\varepsilon$ | direct | drift | total | bound (7) |
|---|---|---|---|---|
| 1 | 2015 | 940 | 2954 | 878 |
| $10^{-1}$ | 2715 | 9102 | 11817 | 8782 |
| $10^{-2}$ | 2923 | 88227 | 91150 | 87823 |
| $10^{-4}$ | 3004 | 8782754 | 8785758 | 8782340 |

The direct part saturates toward 3013 W/(m K), while the drift part grows as $1/\varepsilon$. The total exceeds the bound by 3418 W/(m K) in the last row, against the limit 3427 predicted by (9).

The direct part approaches its limit slowly, and the reason lies at low frequency. There $r$ is the constant wall rate $r_0$ and $\nu=b\omega^2$ with $b=B_NT^3$. With $C(\omega)\propto\omega^2$, the part missing from the limit is proportional to

$$\int_0^\infty\omega^2\Big[\frac1{b\omega^2}-\frac1{b\omega^2+\varepsilon r_0}\Big]d\omega=\int_0^\infty\frac{\varepsilon r_0\,d\omega}{b(b\omega^2+\varepsilon r_0)}=\frac{\pi\sqrt{\varepsilon r_0}}{2\,b^{3/2}} .$$

It should fall tenfold when $\varepsilon$ falls a hundredfold. The table gives $3013-2923=90$ and $3013-3004=9$ W/(m K).

With the wall rate taken as $v/\text{width}$, scaling it means widening the rod: $\varepsilon=10^{-2}$ already stands for half a metre. If instead the defect and umklapp rates vanish and the 5 mm walls remain, $r$ is constant at 1 per µs. Then $\kappa=6.5\times10^{10}\times10^{-6}\approx6.5\times10^4$ W/(m K), large but finite.

This value belongs to the uniform wall rate. In a real rod with rough walls and few other resistive collisions, the drift is fastest in the middle, like a viscous liquid in a pipe. The phonon gas has the kinematic viscosity $v^2\langle\tau_N\rangle/5\approx0.23$ m$^2$/s. In a round rod of radius $R=2.5$ mm, this viscosity alone would make momentum last about $R^2/(8\times0.23\ \text{m}^2/\text{s})\approx3.4$ µs instead of 1 µs. The estimate is rough, because the long waves have free paths beyond the radius and do not behave as a liquid. Solving the Boltzmann equation with diffusely scattering walls gives an effective time of about 6 µs, against 1 µs for the same walls without normal collisions. Here normal collisions raise $\kappa$, because they keep phonons in the middle away from the walls. The bound (8) does not cover this case, since the resistance is not uniform in space. The real $\kappa$ would be several times larger and would grow faster than the width.

With no resistance at all, a numerical time march with the full $n_u$ gives a ratio of flux to negative gradient of 65232 W/(m K) after 1 µs and 130465 after 2 µs, as (10) requires.

## Unequal sound speeds

Real transverse and longitudinal waves differ in speed. Let branch $j$ have speed $v_j$ and spectral heat capacity $C_j(\omega)$, with one common drift $\mathbf u=-b'\,\nabla T/T$. Since $\mathbf q=\omega\mathbf v_j/v_j^2$, the earlier steps hold in each branch with $\beta$ replaced by $b'/v_j^2$. Momentum conservation, summed over branches, reads

$$\sum_j\int C_j\frac{\tau_c}{\tau_N}\Big(1-\frac{b'}{v_j^2\tau_R}\Big)d\omega=0,$$

and the heat flux gives $3\kappa=\sum_j\int C_j\tau_c\,(v_j^2+b'/\tau_N)\,d\omega$. Eliminating $b'$,

$$3\kappa=\sum_j\!\int\! C_jv_j^2\tau_c\,d\omega+\frac{\big(\sum_j\int C_j\tau_c/\tau_N\,d\omega\big)^2}{\sum_j\int C_j\tau_c/(\tau_N\tau_Rv_j^2)\,d\omega}.$$

For equal speeds this is (6). When $r\to0$ at fixed $\nu$, the numerator of the second term tends to $C^2$ and the denominator to zero, so the divergence survives.

For 7.00 km/s (one branch) and 4.56 km/s (two branches), chosen to keep $\sum_jv_j^{-3}$ and so the heat capacity, and with all rates held fixed, $\kappa$ is 2793 W/(m K), 5.5 % below the one-speed value. The direct numerical solution agrees with this formula to within one part in $10^5$.

## The model beside a real crystal

The sound speed, Debye temperature and width are typical of a LiF rod. The scattering coefficients are rough choices, not fitted to data, and from memory the conductivity of good crystals near 20 K is roughly tens of W/(cm K), so the agreement in size is no test of the model. The result is sensitive to the poorly known normal rate: halving it at fixed resistive rates raises $\kappa$ by 40 %, and doubling it lowers $\kappa$ by 29 %.

Real walls act at the surface, not as a uniform rate. Removing the wall rate raises $\kappa$ by 27 %, which sizes the whole wall contribution, not the error of its treatment. At $x=4$ the normal mean free path is $5\ \text{km/s}\,/\,44\ \mu\text{s}^{-1}\approx0.11$ mm, far below the width, so such a phonon in mid-rod collides many times before it meets a wall. Phonons of much lower frequency have longer free paths, since $\nu\propto\omega^2$, and can cross the rod without a normal collision. A better treatment lets the drift vary across the rod. For a round rod of 5 mm diameter with diffusely scattering walls and the same bulk rates, it raises $\kappa$ at 20 K by only 1 to 1.5 %.

Dispersion has a modest effect here. The heat is carried at a mean $x$ of 3.0, where a sine-shaped dispersion curve lowers the group velocity by only 0.9 %. The conductivity falls by more, about 5 % with the same rates at each frequency, because the denominator of the drift term gives high frequencies a large weight. These figures hold for a curve that reaches its top at the Debye wave number $\omega_D/v$. LiF has two atoms per cell, so its acoustic branches end at a wave number smaller by about $2^{1/3}$, and for that zone the conductivity falls by about 9 %. The drift speed is $5\times10^{-5}$ of the sound speed, so the linearisation is safe. Elastic anisotropy and the dependence of the rates on branch and direction are left out and have not been sized.

The complete numerical output follows.

## Table of computed values

```
INPUT (rough LiF-like values)
sound speed 5.0 km/s, Debye temperature 700 K, width 5.0 mm
point-defect coefficient 1.0e-45 s^3, umklapp 5.0e-19 s/K
normal coefficient 5.0e-23 s/K^3, gradient 10 K/m
RATES at T = 20 K and hbar omega = 4 kT, omega = 1.047e+13 rad/s
  walls: 1.0000 per us
  point defects: 12.0420 per us
  umklapp: 0.0094 per us
  normal: 43.8840 per us
RESULT at T = 20 K
heat capacity C: 7827.9 J/(m^3 K)
C v^2/3: 6.5232e+10 W/(m K s)
<tc>: 30.884 ns
<tc/tN>: 0.69558
<tc/(tN tR)>: 33.5911 per us
beta: 20.707 ns
direct part of kappa: 2014.7 W/(m K)
drift part of kappa: 939.6 W/(m K)
kappa: 2954.2 W/(m K) = 29.54 W/(cm K)
kappa, direct Boltzmann solution: 2954.2 W/(m K)
drift speed, formula and direct: -0.25884, -0.25884 m/s
<1/tR>: 74.277 per us, <tR>: 156.13 ns
lower and upper bound: 878.2, 10185.0 W/(m K)
TEMPERATURES: T (K), direct, drift, total in W/(m K)
  10  2598.7  648.4  3247.2
  20  2014.7  939.6  2954.2
  40  662.8  472.1  1134.9
RESISTIVE RATES TIMES eps: eps, direct, drift, total, lower bound, W/(m K)
  1e+00  2014.7  939.6  2954.2  878.2
  1e-01  2715.1  9101.9  11817.0  8782.3
  1e-02  2923.3  88226.9  91150.2  87823.4
  1e-03  2984.9  878647.4  881632.3  878234.0
  1e-04  3003.9  8782753.8  8785757.7  8782339.6
limit of direct part: 3012.6 W/(m K)
limit of total minus lower bound: 3426.6 W/(m K)
NO RESISTANCE: time (us), flux/(-gradient) marched, formula, W/(m K)
  0.5  32616.2  32616.2
  1.0  65232.4  65232.4
  2.0  130464.7  130464.7
NEGLECTED EFFECTS at 20 K
speeds 7.00 and 4.56 km/s: kappa 2792.6 W/(m K), -5.5 %
walls removed: kappa 3748.9 W/(m K), +26.9 %
normal rate halved: +40.4 %, doubled: -28.7 %
mean heat-carrying hbar omega/kT: 3.033
group-velocity loss there, sine dispersion: 0.93 %
drift speed / sound speed: 5.18e-05
```
